# Linewidth dependence of coherence heat conductivity for two phonon branches

## Problem

A crystal carries a small, steady temperature gradient along $x$. At each wavevector $q$ consider two phonon branches with angular frequencies $\omega_1\neq\omega_2$, splitting $\Delta=|\omega_1-\omega_2|$, and equal full linewidths $\Gamma$. Here $\Gamma$ is the full width at half maximum in angular frequency, so the occupation of a branch decays as $e^{-\Gamma t}$ and the lifetime is $\tau=1/\Gamma$. The velocity matrix has an off-diagonal element $V_{12}\neq0$ along $x$.

(a) Obtain the Wigner transport equation for the two branches from the lattice equation of motion.

(b) Find the conductivity $\kappa_C$ carried by the coherence between the branches.

(c) Show that $\kappa_C$, as a function of $\Gamma$ at fixed frequencies, $V_{12}$ and temperature, peaks when the linewidth equals the splitting. Explain why.

(d) Evaluate the peak for a pair with the mean branch spacing of a crystal like In$_2$O$_3$, and decide what the result says about the whole crystal.

## Hints

1. Use complex amplitudes that rotate at positive frequency. Correlate the amplitudes at $q+k/2$ and $q-k/2$, and expand for small $k$.
2. If each amplitude decays at half the rate of its occupation, how fast does the product of two different amplitudes decay?
3. The energy flux need not be guessed. Differentiate the energy density in time and read off what stands under the gradient.
4. For the maximum, subtract the curve from its value at the supposed peak and look for a square.
5. For the meaning, write the linewidth factor as a time integral.

## Solution

### (a) The transport equation

Let $u_q$ be the vector of mass-weighted displacements, with phases taken at the actual atomic positions. It obeys $\ddot u_q=-D(q)u_q$, where $D$ is the dynamical matrix. Let $\Omega=\sqrt D$ be its positive root and define

$$a_q=\frac{1}{\sqrt{2\hbar}}\left(\Omega^{1/2}u_q+i\,\Omega^{-1/2}\dot u_q\right).$$

Differentiating and inserting $\ddot u_q=-\Omega^2u_q$ gives

$$\dot a_q=\frac{1}{\sqrt{2\hbar}}\left(\Omega^{1/2}\dot u_q-i\,\Omega^{3/2}u_q\right)=-i\,\Omega(q)\,a_q .$$

Now form the matrix $N_{ij}(q,k)=\langle a_j^\dagger(q-k/2)\,a_i(q+k/2)\rangle$. The factor $a_i$ brings $-i\Omega$ from the left, and the conjugate factor brings $+i\Omega$ from the right:

$$\partial_tN=-i\left[\Omega(q+\tfrac k2)N-N\,\Omega(q-\tfrac k2)\right].$$

With $V=\partial_q\Omega$, the expansion $\Omega(q\pm k/2)\simeq\Omega\pm\tfrac12kV$ turns this into

$$\partial_tN=-i[\Omega,N]-\tfrac{ik}{2}\{V,N\}.$$

A spatial variation $e^{ikx}$ means $ikN\to\partial_xN$. The expansion requires a temperature profile that is smooth on the scale of the lattice. Part (b) also needs it to be smooth on the scale of the phonon propagation lengths.

Anharmonic damping is added in the eigenbasis of $\Omega(q)$. Each amplitude decays as $e^{-\Gamma_st/2}$, because its squared modulus decays as $e^{-\Gamma_st}$. The product $a_2^*a_1$ therefore decays at the rate $(\Gamma_1+\Gamma_2)/2$. With relaxation towards local equilibrium $N^{\rm eq}$, the transport equation is

$$\partial_tN+i[\Omega,N]+\tfrac12\{V,\partial_xN\}=-\tfrac12\{\Gamma,N-N^{\rm eq}\}. \tag{1}$$

On the right, $\Gamma$ is the diagonal matrix of full linewidths. This collision term is an approximation: it neglects scattering from other modes back into the pair, and scattering that converts occupations into coherences. Correlations of the type $\langle aa\rangle$, which rotate at $\omega_1+\omega_2$, are also left out.

The velocity matrix follows from the dynamical matrix without a root. Differentiating $D=\Omega^2$ gives $\partial_qD=V\Omega+\Omega V$, hence

$$\langle s|\partial_qD|s'\rangle=(\omega_s+\omega_{s'})V_{ss'} .$$

Its diagonal elements are group velocities. For two distinct frequencies, the off-diagonal ones have the size of the splitting times the rate at which the mode patterns change with $q$.

### (b) The coherence conductivity

Take $N^{\rm eq}$ to be diagonal, with Bose occupations $n_s(T(x))$. This is an approximation: a thermal state with a varying temperature also has off-diagonal terms proportional to $\partial_xT$. Including them would change the prefactor $B$ found below, only slightly if the two frequencies are close, but would not make it depend on $\Gamma$. Write $N=N^{\rm eq}+\delta N$, with $\delta N$ of first order in $\partial_xT$. To that order, $\partial_xN$ may be replaced by $\partial_xN^{\rm eq}$, whose diagonal entries are $n_s'\,\partial_xT$ with $n_s'=\partial n_s/\partial T$. The mode frequencies are held fixed here.

In the steady state the 12 element of (1) reads

$$i(\omega_1-\omega_2)\,\delta N_{12}+\tfrac12V_{12}(n_1'+n_2')\,\partial_xT=-\Gamma\,\delta N_{12}.$$

The equilibrium part drops out of the commutator because two diagonal matrices commute. Solving,

$$\delta N_{12}=-\frac{V_{12}(n_1'+n_2')}{2\left[\Gamma+i(\omega_1-\omega_2)\right]}\,\partial_xT. \tag{2}$$

The gradient thus drives a steady coherence, although the diagonal $N^{\rm eq}$ used here contains none.

For the flux, take the energy density $e=(\hbar/\mathcal V)\langle\mathrm{Tr}(\Omega N)\rangle_q$, where $\mathcal V$ is the volume of the primitive cell and the brackets average over $q$. By cyclicity of the trace, $\mathrm{Tr}(\Omega[\Omega,N])=0$. The drift term gives

$$\partial_te=-\frac{\hbar}{2\mathcal V}\left\langle\mathrm{Tr}\left(\Omega\{V,\partial_xN\}\right)\right\rangle_q=-\partial_x\left[\frac{\hbar}{2\mathcal V}\left\langle\mathrm{Tr}\left(\{\Omega,V\}N\right)\right\rangle_q\right].$$

The collision term involves only the diagonal $\delta N_{ss}$ in this trace. These are proportional to the group velocities, which are odd in $q$, so their energy cancels between $q$ and $-q$. The bracket is the energy flux $J$, with the additive constant fixed by $J=0$ in uniform equilibrium.

Since $\{\Omega,V\}_{ss'}=(\omega_s+\omega_{s'})V_{ss'}$, the off-diagonal part at one $q$ is

$$J_C=\frac{\hbar(\omega_1+\omega_2)}{2\mathcal V}\left(V_{21}\delta N_{12}+V_{12}\delta N_{21}\right).$$

The two terms are complex conjugates, so the sum is twice the real part of the first. With (2) and $\mathrm{Re}\,[\Gamma+i(\omega_1-\omega_2)]^{-1}=\Gamma/(\Gamma^2+\Delta^2)$,

$$J_C=-\frac{\hbar(\omega_1+\omega_2)(n_1'+n_2')|V_{12}|^2}{2\mathcal V}\,\frac{\Gamma}{\Delta^2+\Gamma^2}\,\partial_xT .$$

The heat capacity of a mode is $C_s=\hbar\omega_sn_s'$, so $\hbar n_s'=C_s/\omega_s$. From $J_C=-\kappa_C\,\partial_xT$,

$$\kappa_C=B\,\frac{\Gamma}{\Delta^2+\Gamma^2},\qquad B=\frac{(\omega_1+\omega_2)|V_{12}|^2}{2\mathcal V}\left(\frac{C_1}{\omega_1}+\frac{C_2}{\omega_2}\right). \tag{3}$$

This is the conductivity of a model with the same pair at every $q$. For a real dispersion, (3) is the contribution at one $q$, still to be averaged over the zone.

### (c) The maximum and its meaning

At $\Gamma=\Delta$ the linewidth factor equals $1/(2\Delta)$. Its distance from the curve is

$$\frac{1}{2\Delta}-\frac{\Gamma}{\Delta^2+\Gamma^2}=\frac{\Delta^2+\Gamma^2-2\Delta\Gamma}{2\Delta(\Delta^2+\Gamma^2)}=\frac{(\Gamma-\Delta)^2}{2\Delta(\Delta^2+\Gamma^2)}\ge0 .$$

Equality holds at $\Gamma=\Delta$ and nowhere else. Since $B$ does not depend on $\Gamma$,

$$\kappa_C^{\max}=\frac{B}{2\Delta}\quad\text{at}\quad\Gamma=\Delta,$$

which was to be shown. In terms of the lifetime the condition is $\Delta\,\tau=1$.

The peak is broad. With $r=\Gamma/\Delta$, half the maximum requires $r/(1+r^2)=1/4$, or $r^2-4r+1=0$. The roots are $r=2\pm\sqrt3$, that is 0.268 and 3.73. The factor $r/(1+r^2)$ is unchanged when $r$ is replaced by $1/r$, so a linewidth twice the splitting serves as well as one half of it.

The reason for the peak is visible in

$$\frac{\Gamma}{\Delta^2+\Gamma^2}=\int_0^\infty e^{-\Gamma t}\cos(\Delta t)\,dt .$$

The coherence carries heat with a sign that oscillates at the difference frequency. If $\Gamma\ll\Delta$, it completes many oscillations before it decays, the contributions nearly cancel, and $\kappa_C\simeq B\Gamma/\Delta^2$. More damping then helps. If $\Gamma\gg\Delta$, it decays before it can oscillate, and $\kappa_C\simeq B/\Gamma$. More damping then shortens the transport.

The same factor is an overlap of spectral lines. Let $A_s(\omega)$ be a Lorentzian of unit area and full width $\Gamma$ at $\omega_s$. It is the Fourier transform of $e^{-i\omega_st-\Gamma|t|/2}$, divided by $2\pi$. Parseval's theorem gives

$$\pi\int A_1A_2\,d\omega=\frac12\int_{-\infty}^{\infty}e^{-i(\omega_1-\omega_2)t-\Gamma|t|}dt=\frac{\Gamma}{\Delta^2+\Gamma^2}.$$

Narrow lines miss each other; very broad lines overlap but are diluted.

Several conditions belong to the statement.

- **Width convention.** In terms of the half width $\gamma=\Gamma/2$, the peak lies at $\gamma=\Delta/2$.
- **Unequal widths.** The 12 element of the collision term contains $\bar\Gamma=(\Gamma_1+\Gamma_2)/2$. This replaces $\Gamma$ in (3), and the peak lies at $\bar\Gamma=\Delta$.
- **Degeneracy.** For $\Delta\to0$ at fixed $B$, $\kappa_C\to B/\Gamma$, which has no maximum at finite linewidth.
- **Strong damping.** Equation (1) presumes oscillations that survive for many periods, so $\Gamma\ll\omega_1,\omega_2$ is needed at the peak too.

The algebra leading to the peak can be checked numerically. Take a diatomic chain with masses 1 and 1.5, alternating springs 1 and 1.4, cell length 1 and bond length 0.4, in units with $\hbar=k_B=1$. At $q=2$ and temperature 0.7, the equation with $\Omega(q\pm k/2)$ kept intact was solved at $k=\pm10^{-4}$, small enough for the gradient expansion to hold. The coherence conductivity peaked at $\Gamma/\Delta=1.0000$. With linewidths in the ratio 3:1, it peaked at $\bar\Gamma/\Delta=1.0000$. This tests the algebra of (1), not its validity: the chain frequencies here are 0.914 and 1.779, so the linewidth at the peak is 95% of the lower one and the condition $\Gamma\ll\omega_1,\omega_2$ fails. If the atoms of this chain are instead damped by equal friction, the peak lies near $0.95\,\Delta$; for frequencies as close as those of part (d) the shift is about $10^{-4}$.

### (d) Numbers

The primitive cell of In$_2$O$_3$ in its cubic bixbyite form holds 40 atoms, hence 120 branches. Take a spectrum reaching roughly 18 THz. The mean spacing is then

$$\Delta\nu=\frac{18\ \text{THz}}{120}=0.150\ \text{THz},\qquad \Delta=2\pi\,\Delta\nu=0.942\ \text{rad/ps}.$$

A body-centred cubic lattice constant of roughly 1.0 nm gives $\mathcal V=(1.0\ \text{nm})^3/2=0.50\ \text{nm}^3$. Place the pair at 4.925 and 5.075 THz, at 300 K, and choose $|V_{12}|=1.00$ km/s. The heat capacities are $0.950\,k_B$ and $0.947\,k_B$. The frequencies differ by only 3%, so $B$ is close to $(C_1+C_2)|V_{12}|^2/\mathcal V$:

$$B\simeq\frac{1.897\times1.381\times10^{-23}\ \text{J/K}\times(10^3\ \text{m/s})^2}{0.50\times10^{-27}\ \text{m}^3}=0.0524\ \frac{\text{W}}{\text{m K ps}} .$$

The full expression in (3) gives the same three digits. The peak values are

$$\tau=\frac1\Delta=1.06\ \text{ps},\qquad \kappa_C^{\max}=\frac{0.0524}{2\times0.942}=0.0278\ \text{W/(m K)} .$$

The factor $2\pi$ matters: the lifetime at the peak is $1/(2\pi\Delta\nu)$, not $1/\Delta\nu$. At half or twice the optimal linewidth $\kappa_C$ is 0.0222 W/(m K), and at a tenth or ten times it is 0.0055 W/(m K).

For these numbers $\Gamma$ at the peak is 3% of the mean frequency, so the oscillations are well defined. The omitted terms at the sum frequency have a linewidth factor that is $4.5\times10^{-4}$ times the retained one; this measures their size if their coupling and thermal weight equal those of the retained term. The length $|V_{12}|\tau$ is 1.06 nm, and the temperature must change little over it.

A temperature sweep is a different experiment from (c), because $B$ changes as well. Suppose $\Gamma\propto T$, with $\Gamma=\Delta$ at 300 K and all else fixed. At 300 K the linewidth factor is stationary while the heat capacities still rise, so the maximum must lie higher. It is found at 328 K.

How does this stand beside real In$_2$O$_3$? The atom count and crystal structure are those of the material, the spectrum top and lattice constant are rough, and the velocities are chosen rather than computed. Real splittings and couplings vary from pair to pair and across the zone. The assumption that fails most plainly is the isolated pair. To size this, put $M$ branches on an equally spaced ladder and give all pairs the same $B$. There are $M-n$ pairs with splitting $n\Delta$, so

$$\kappa_C\propto\sum_{n=1}^{M-1}(M-n)\frac{\Gamma}{n^2\Delta^2+\Gamma^2}.$$

The term $n$ peaks at $\Gamma=n\Delta$. At $\Gamma=\Delta$ the nearest pairs are stationary and all others still rise, which moves the maximum to larger linewidth. For three branches it lies at $1.12\,\Delta$; for 120 branches it lies at $4.2\,\Delta$, or 0.63 THz in ordinary frequency. That linewidth exceeds the frequencies of the lowest rungs, where (1) fails, and the result rests on equal spacing and equal $B$. Holding $V_{12}$ rather than $B$ equal for all pairs moves the maximum higher still, weaker coupling of distant pairs would lower it, and branches that bunch more closely than the mean spacing can put it below $\Delta$. The ladder does not fix even the direction of the shift for a real spectrum. The factor of four is therefore a measure of sensitivity, not a prediction for In$_2$O$_3$. Likewise, 0.0278 W/(m K) is the share of one model pair, not the conductivity of the crystal. The chosen coupling is probably generous: the same $B$ on all pairs of the ladder would give about 7 W/(m K) from coherences alone at $\Gamma=\Delta$. Since $\kappa_C\propto|V_{12}|^2$, a coupling of 0.3 km/s would lower the pair value about tenfold.

## Variation 1: does the total conductivity show the peak?

*Include the heat carried by the occupations of the same two branches, with group velocities $v_s$. When does the sum still have a local maximum in $\Gamma$?*

The diagonal elements of (1) give $\Gamma\,\delta N_{ss}=-v_sn_s'\,\partial_xT$. Their flux is $(\hbar/\mathcal V)\sum_s\omega_sv_s\,\delta N_{ss}$, so the population part is $A/\Gamma$ with $A=\sum_sC_sv_s^2/\mathcal V$. For the total $\kappa=A/\Gamma+B\Gamma/(\Delta^2+\Gamma^2)$, set $x=\Gamma^2/\Delta^2$. Then

$$\Gamma^2\frac{d\kappa}{d\Gamma}=-A+B\,h(x),\qquad h(x)=\frac{x(1-x)}{(1+x)^2},\qquad h'(x)=\frac{1-3x}{(1+x)^3}.$$

The largest value of $h$ is $h(1/3)=1/8$. If $B\le8A$, the total never rises with $\Gamma$. If $B>8A$, setting the derivative to zero gives $(A+B)x^2+(2A-B)x+A=0$, with roots

$$x_\pm=\frac{B-2A\pm\sqrt{B(B-8A)}}{2(A+B)} .$$

The smaller root is a minimum and the larger one a local maximum. Since $h>0$ requires $x<1$, this maximum lies below $\Gamma=\Delta$ for any $A>0$, and it approaches $\Delta$ as $A/B\to0$. It is local because $A/\Gamma$ grows without limit as $\Gamma\to0$.

In the example, take $v_1=v_2=0.50$ km/s. Then $B/A=4.0$, and the total falls steadily with linewidth. At $\Gamma=\Delta$ the population part is 0.0139 W/(m K), half the coherence part, yet its slope hides the peak. With the other inputs fixed, a local maximum needs group velocities below 0.354 km/s.

## Variation 2: a spread of splittings

*Let the splitting be spread uniformly between $a$ and $b$, with $0<a<b$, at fixed $B$ and a common linewidth. Where is the peak of the average?*

The average linewidth factor is

$$F(\Gamma)=\frac{1}{b-a}\int_a^b\frac{\Gamma\,ds}{s^2+\Gamma^2}=\frac{\arctan(b/\Gamma)-\arctan(a/\Gamma)}{b-a}.$$

Its derivative is

$$F'(\Gamma)=\frac{1}{b-a}\left(\frac{a}{\Gamma^2+a^2}-\frac{b}{\Gamma^2+b^2}\right)=\frac{ab-\Gamma^2}{(\Gamma^2+a^2)(\Gamma^2+b^2)} .$$

It is positive below $\Gamma=\sqrt{ab}$ and negative above, so the peak lies at the geometric mean of the two limits. This is below the mean splitting, since the geometric mean of two unequal positive numbers is smaller than their arithmetic mean. Closely spaced pairs have the larger peak values $B/(2s)$, which helps to draw the maximum down.

For splittings from 0.075 to 0.225 THz the peak lies at 0.866 times the mean splitting, or 0.130 THz. This spread lowers the optimal linewidth by 13%, whereas the additional branches of the equally spaced ladder in part (d) raise it. As $a\to0$ the peak moves to zero linewidth: nearly degenerate pairs then dominate, and they conduct best when damping is weak.

The numerical output below lists the values used here.

## Computed values

```
Chain: peak linewidth/splitting, equal widths = 1.00000
Chain: peak mean width/splitting, widths 3:1 = 1.00000
Half-maximum linewidth/splitting = 0.2679 and 3.7321
Top of spectrum (rough) = 18.0 THz
Number of branches = 120
Lattice constant (rough) = 1.0 nm
Primitive cell volume = 0.50 nm^3
Temperature = 300 K
Pair frequencies = 4.925 and 5.075 THz
Splitting, ordinary frequency = 0.150 THz
Splitting, angular frequency = 0.9425 rad/ps
Velocity coupling = 1.00 km/s
Group velocity of each branch = 0.50 km/s
Heat capacities / kB = 0.9498 and 0.9468
Strength B = 0.05239 W/(m K ps)
Lifetime at the peak = 1.061 ps
Peak coherence conductivity = 0.02779 W/(m K)
Coherence part at linewidth/splitting 0.1 = 0.00550 W/(m K)
Coherence part at linewidth/splitting 0.5 = 0.02223 W/(m K)
Coherence part at linewidth/splitting 1.0 = 0.02779 W/(m K)
Coherence part at linewidth/splitting 2.0 = 0.02223 W/(m K)
Coherence part at linewidth/splitting 10.0 = 0.00550 W/(m K)
Population part at the peak = 0.01389 W/(m K)
Ratio B/A = 4.001 (local maximum of total needs > 8)
Group velocity at B/A = 8: 0.354 km/s
Spread of splittings = 0.075 to 0.225 THz
Peak linewidth/mean splitting with spread = 0.8660
Peak linewidth/spacing, 3 branches = 1.119
Peak linewidth/spacing, 120 branches = 4.23
Peak linewidth, 120 branches = 0.635 THz
Peak temperature if linewidth grows as T = 327.8 K
Linewidth/mean frequency at pair peak = 0.0300
Sum-frequency/difference-frequency weight = 4.50e-04
Length coupling velocity x lifetime = 1.061 nm
```
